# Argon Knock-Out of Sulfur from MoS2 Compared with Thermal Evaporation: test program

```python
# Result under test: least projectile energy for head-on sulfur knock-out,
#   E_min = T_d (m + M)^2 / (4 m M),
# T_d: kinetic energy sulfur must receive; m: argon mass; M: sulfur mass.
# The sulfur is free and initially at rest. Thermal vapour and floating-sheath
# ion energies are compared with this threshold. Rough inputs are labelled.
# Trajectories use nm, fs and eV; masses are converted to eV fs^2/nm^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaincc

MASS_UNIT = const.atomic_mass * 1e12 / const.e
K_EV = const.k / const.e
AR, S, F, MO = 39.95, 32.06, 18.998, 95.95
T_D = 6.9


def transfer_factor(m, M):
    return 4 * m * M / (m + M)**2


def collide(energy, m=AR, M=S, impact=0.0, length=0.03, target_speed=0.0):
    """Two-dimensional trajectory with repulsion 1000 eV exp(-r/length)."""
    m1, m2 = m * MASS_UNIT, M * MASS_UNIT
    speed = np.sqrt(2 * energy / m1)

    def motion(t, y):
        dx, dy = y[2] - y[0], y[3] - y[1]
        r = np.hypot(dx, dy)
        force = 1000 / length * np.exp(-r / length)
        fx, fy = force * dx / r, force * dy / r
        return [y[4], y[5], y[6], y[7],
                -fx / m1, -fy / m1, fx / m2, fy / m2]

    start = [-0.8, impact, 0, 0, speed, 0, target_speed, 0]
    y = solve_ivp(motion, (0, 1.8 / speed), start, method="DOP853",
                  rtol=1e-9, atol=1e-11).y[:, -1]
    target_energy = 0.5 * m2 * (y[6]**2 + y[7]**2)
    projectile_energy = 0.5 * m1 * (y[4]**2 + y[5]**2)
    return target_energy, np.arctan2(y[7], y[6]), projectile_energy


# Head-on threshold from trajectories, and the angular law off axis.
factor = transfer_factor(AR, S)
e_min = T_D / factor
e_numeric = brentq(lambda e: collide(e)[0] - T_D, 5, 10, xtol=1e-7)
assert abs(e_numeric / e_min - 1) < 1e-5
off_axis = []
for length in (0.02, 0.03):
    for impact in (0.03, 0.08):
        recoil, angle, _ = collide(30, impact=impact, length=length)
        assert abs(recoil / (factor * 30 * np.cos(angle)**2) - 1) < 1e-5
        assert recoil < factor * 30
        off_axis.append((impact, length, np.degrees(abs(angle)), recoil))

# A line of free atoms: argon, upper sulfur, lower sulfur.
chain_mass = np.array([AR, S, S]) * MASS_UNIT
chain_speed = np.sqrt(2 * e_min / chain_mass[0])


def chain_motion(t, y):
    force = 1000 / 0.03 * np.exp(-np.diff(y[:3]) / 0.03)
    total = np.array([-force[0], force[0] - force[1], force[1]])
    return np.concatenate((y[3:], total / chain_mass))


chain_end = solve_ivp(chain_motion, (0, 2.4 / chain_speed),
                      [-0.8, 0, 0.8, chain_speed, 0, 0], method="DOP853",
                      rtol=1e-9, atol=1e-11).y[:, -1]
lower_energy = 0.5 * chain_mass[2] * chain_end[5]**2
assert abs(lower_energy / T_D - 1) < 1e-5

# Illustrative reversal of sulfur by one free molybdenum atom.
rebound_fraction = ((MO - S) / (MO + S))**2
assert abs(collide(30, m=S, M=MO)[2] / 30 - rebound_fraction) < 1e-5
e_rebound = e_min / rebound_fraction

# Sulfur moving toward argon with its classical one-axis rms speed.
room_temperature = 300.0
sulfur_speed = -np.sqrt(K_EV * room_temperature / (S * MASS_UNIT))
needed_recoil = np.sqrt(2 * T_D / (S * MASS_UNIT))
needed_argon = ((AR + S) * needed_recoil - (S - AR) * sulfur_speed) / (2 * AR)
e_moving = 0.5 * AR * MASS_UNIT * needed_argon**2
assert abs(collide(e_moving, target_speed=sulfur_speed)[0] / T_D - 1) < 1e-5

# Bound sulfur: outward impact, Morse well of depth T_d, fixed support.
wavenumber = 400.0
repulsion_length = 0.03
omega = 2 * np.pi * const.c * wavenumber * 100 * 1e-15
alpha = omega * np.sqrt(S * MASS_UNIT / (2 * T_D))


def escapes(energy):
    m1, m2 = AR * MASS_UNIT, S * MASS_UNIT

    def motion(t, y):
        push = (1000 / repulsion_length
                * np.exp(-(y[1] - y[0]) / repulsion_length))
        decay = np.exp(-alpha * y[1])
        bond = -2 * T_D * alpha * decay * (1 - decay)
        return [y[2], y[3], -push / m1, (push + bond) / m2]

    def sulfur_out(t, y):
        return y[1] - 1.0

    def argon_back(t, y):
        return y[0] + 1.0

    sulfur_out.terminal = True
    argon_back.terminal = True
    result = solve_ivp(motion, (0, 3000),
                       [-0.6, 0, np.sqrt(2 * energy / m1), 0],
                       method="DOP853", rtol=1e-8, atol=1e-10,
                       events=(sulfur_out, argon_back))
    return len(result.t_events[0]) > 0


bound_threshold = None
for energy in np.arange(6.5, 14.01, 0.1):
    if escapes(energy):
        low, high = energy - 0.1, energy
        for _ in range(7):
            middle = (low + high) / 2
            if escapes(middle):
                high = middle
            else:
                low = middle
        bound_threshold = high
        break
assert bound_threshold is not None
assert bound_threshold > T_D - 0.002

# Thermal flux: definition in speed space against the energy formulas.
source_temperature = 1100.0
kt = K_EV * source_temperature
mean_thermal = 2 * kt
norm = quad(lambda s: s**3 * np.exp(-s*s), 0, 12)[0]
mean_numeric = kt * quad(lambda s: s**5 * np.exp(-s*s), 0, 12)[0] / norm
assert abs(mean_numeric / mean_thermal - 1) < 1e-8
x = T_D / kt
tail_translation = (1 + x) * np.exp(-x)
s0 = np.sqrt(x)
tail_numeric = quad(lambda s: s**3 * np.exp(-s*s), s0, s0 + 4,
                    epsabs=0, epsrel=1e-9)[0] / norm
assert abs(tail_numeric / tail_translation - 1) < 1e-6

# Count quadratic energies directly, with a flux-weighted normal velocity.
rng = np.random.default_rng(42)
for squares, shape, cutoff in ((6, 4.0, 6.0), (17, 9.5, 13.0)):
    count = 200000
    reduced = -np.log1p(-rng.random(count))
    for _ in range(squares):
        reduced += 0.5 * rng.normal(size=count)**2
    expected = gammaincc(shape, cutoff)
    error = np.sqrt(expected * (1 - expected) / count)
    assert abs(np.mean(reduced > cutoff) - expected) < 5 * error
tail_total = gammaincc(4, x)

# Film supply and a deliberately pessimistic estimate for LiF dimers.
film_nm, lif_cell, mos2_cell = 10.0, 0.403, 0.316
sulfur_density = 2 / (np.sqrt(3) * mos2_cell**2)
units_per_s = film_nm * 4 / lif_cell**3 / sulfur_density
events_monomer = units_per_s * tail_total
condensation = 3.0
tail_worst = gammaincc(9.5, (T_D - condensation) / kt)
events_worst = units_per_s / 2 * tail_worst
assert events_worst < 1e-3

# Floating sheath: numerical particle-flux balance against the logarithm.
electron_temperature = 3.0
argon_kg = AR * const.atomic_mass
sheath_factor = 0.5 * np.log(argon_kg / (2 * np.pi * const.m_e))


def flux_difference(drop):
    cutoff = np.sqrt(2 * drop)
    electrons = quad(lambda w: w * np.exp(-w*w/2) / np.sqrt(2*np.pi),
                     cutoff, cutoff + 12, epsabs=0)[0]
    return electrons / np.sqrt(const.m_e) - 1 / np.sqrt(argon_kg)


sheath_numeric = brentq(flux_difference, 0.1, 12)
assert abs(sheath_numeric - sheath_factor) < 1e-6
ion_energy = electron_temperature * (sheath_factor + 0.5)
critical_te = e_min / (sheath_factor + 0.5)
assert ion_energy > e_min > mean_thermal

plasma_density = 1e16
bohm_speed = np.sqrt(electron_temperature * const.e / argon_kg)
ion_flux = plasma_density * np.exp(-0.5) * bohm_speed
ions_per_s = ion_flux / (sulfur_density * 1e18)

# Rough size of charge-exchange collisions in the floating sheath.
pressure_mtorr, cross_section = 5.0, 5e-19
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * room_temperature)
free_path = 1 / (gas_density * cross_section)
debye = np.sqrt(const.epsilon_0 * electron_temperature
                / (plasma_density * const.e))
sheath_width = 5 * debye
collision_probability = 1 - np.exp(-sheath_width / free_path)

# Fluorine ions accelerated away from the target by its rough self-bias.
target_bias = 300.0
fluorine_factor = transfer_factor(F, S)
fluorine_recoil = collide(target_bias, m=F)[0]
assert abs(fluorine_recoil / (fluorine_factor * target_bias) - 1) < 1e-5
fluorine_min = T_D / fluorine_factor

print(f"Masses Ar, S, F, Mo: {AR:.2f}, {S:.2f}, {F:.3f}, {MO:.2f} u")
print(f"Assumed sulfur displacement threshold: {T_D:.2f} eV")
print(f"Argon-sulfur maximum transfer fraction: {factor:.5f}")
print(f"Minimum head-on argon energy: {e_min:.3f} eV")
print(f"Same main result: {e_min * const.e:.3e} J")
print(f"Minimum from computed trajectories: {e_numeric:.3f} eV")
for b, length, angle, recoil in off_axis:
    print(f"30 eV Ar: offset {b:.2f} nm, range {length:.2f} nm, "
          f"recoil {angle:.1f} deg, {recoil:.2f} eV")
print(f"Lower S energy after ideal chain at minimum: {lower_energy:.3f} eV")
print(f"S energy fraction kept on Mo rebound: {rebound_fraction:.4f}")
print(f"Ar energy leaving S with T_d just after Mo rebound: {e_rebound:.1f} eV")
print(f"Sulfur temperature for motion estimate: {room_temperature:.0f} K")
print(f"Ar minimum for S approaching at rms speed: {e_moving:.3f} eV")
print(f"Rough bound-S vibration: {wavenumber:.0f} cm^-1")
print(f"Rough Ar-S repulsion length: {repulsion_length:.3f} nm")
print(f"Ar threshold in bound-S Morse model: {bound_threshold:.3f} eV")
print(f"Rough LiF source temperature: {source_temperature:.0f} K")
print(f"Source thermal energy kT: {kt:.4f} eV")
print(f"Mean translational energy in vapour flux: {mean_thermal:.4f} eV")
print(f"Argon minimum / mean vapour energy: {e_min / mean_thermal:.1f}")
print(f"Source temperature for mean = minimum: {e_min / (2*K_EV):.0f} K")
print(f"T_d / kT: {x:.2f}")
print(f"Flux fraction with translation above T_d: {tail_translation:.2e}")
print(f"LiF fraction with total classical harmonic energy above T_d: {tail_total:.2e}")
print(f"Film thickness: {film_nm:.1f} nm")
print(f"Rough LiF and MoS2 lattice lengths: {lif_cell:.3f}, {mos2_cell:.3f} nm")
print(f"Surface sulfur density: {sulfur_density:.2f} nm^-2")
print(f"LiF units deposited per surface S: {units_per_s:.1f}")
print(f"LiF arrivals above T_d per surface S: {events_monomer:.2e}")
print(f"Rough condensation heat per arriving dimer: {condensation:.1f} eV")
print(f"Pessimistic dimer fraction above T_d: {tail_worst:.2e}")
print(f"Pessimistic dimer events per surface S: {events_worst:.2e}")
print(f"Rough electron temperature: {electron_temperature:.1f} eV")
print(f"Sheath drop / electron temperature: {sheath_factor:.3f}")
print(f"Argon ion energy at floating surface: {ion_energy:.2f} eV")
print(f"Argon ion energy / minimum: {ion_energy / e_min:.2f}")
print(f"Electron temperature giving the minimum: {critical_te:.2f} eV")
print(f"Rough plasma density: {plasma_density * 1e-6:.1e} cm^-3")
print(f"Collisionless estimate of argon ion flux: {ion_flux * 1e-4:.2e} cm^-2 s^-1")
print(f"Argon ions per surface S per second: {ions_per_s:.2f} s^-1")
print(f"Rough argon pressure: {pressure_mtorr:.1f} mTorr")
print(f"Rough charge-exchange area: {cross_section * 1e4:.1e} cm^2")
print(f"Charge-exchange free path: {free_path * 1e3:.1f} mm")
print(f"Rough sheath width, five Debye lengths: {sheath_width * 1e3:.2f} mm")
print(f"Collision probability within five Debye lengths: {collision_probability:.3f}")
print(f"Rough target self-bias: {target_bias:.0f} V")
print(f"Minimum head-on fluorine energy: {fluorine_min:.2f} eV")
print(f"Maximum S recoil from full-bias F ion: {fluorine_recoil:.1f} eV")
print("all tests passed")
```

It prints:

```
Masses Ar, S, F, Mo: 39.95, 32.06, 18.998, 95.95 u
Assumed sulfur displacement threshold: 6.90 eV
Argon-sulfur maximum transfer fraction: 0.98799
Minimum head-on argon energy: 6.984 eV
Same main result: 1.119e-18 J
Minimum from computed trajectories: 6.984 eV
30 eV Ar: offset 0.03 nm, range 0.02 nm, recoil 25.0 deg, 24.36 eV
30 eV Ar: offset 0.08 nm, range 0.02 nm, recoil 60.9 deg, 6.99 eV
30 eV Ar: offset 0.03 nm, range 0.03 nm, recoil 16.8 deg, 27.17 eV
30 eV Ar: offset 0.08 nm, range 0.03 nm, recoil 43.0 deg, 15.85 eV
Lower S energy after ideal chain at minimum: 6.900 eV
S energy fraction kept on Mo rebound: 0.2491
Ar energy leaving S with T_d just after Mo rebound: 28.0 eV
Sulfur temperature for motion estimate: 300 K
Ar minimum for S approaching at rms speed: 6.918 eV
Rough bound-S vibration: 400 cm^-1
Rough Ar-S repulsion length: 0.030 nm
Ar threshold in bound-S Morse model: 6.912 eV
Rough LiF source temperature: 1100 K
Source thermal energy kT: 0.0948 eV
Mean translational energy in vapour flux: 0.1896 eV
Argon minimum / mean vapour energy: 36.8
Source temperature for mean = minimum: 40522 K
T_d / kT: 72.79
Flux fraction with translation above T_d: 1.80e-30
LiF fraction with total classical harmonic energy above T_d: 1.63e-27
Film thickness: 10.0 nm
Rough LiF and MoS2 lattice lengths: 0.403, 0.316 nm
Surface sulfur density: 11.56 nm^-2
LiF units deposited per surface S: 52.9
LiF arrivals above T_d per surface S: 8.63e-26
Rough condensation heat per arriving dimer: 3.0 eV
Pessimistic dimer fraction above T_d: 7.48e-10
Pessimistic dimer events per surface S: 1.98e-08
Rough electron temperature: 3.0 eV
Sheath drop / electron temperature: 4.679
Argon ion energy at floating surface: 15.54 eV
Argon ion energy / minimum: 2.22
Electron temperature giving the minimum: 1.35 eV
Rough plasma density: 1.0e+10 cm^-3
Collisionless estimate of argon ion flux: 1.63e+15 cm^-2 s^-1
Argon ions per surface S per second: 1.41 s^-1
Rough argon pressure: 5.0 mTorr
Rough charge-exchange area: 5.0e-15 cm^2
Charge-exchange free path: 12.4 mm
Rough sheath width, five Debye lengths: 0.64 mm
Collision probability within five Debye lengths: 0.050
Rough target self-bias: 300 V
Minimum head-on fluorine energy: 7.38 eV
Maximum S recoil from full-bias F ion: 280.4 eV
all tests passed
```
